**Depolarizing field of a ferroelectric in series with a dead layer**

The program tests $E_f=-Ps/[\varepsilon_0(d_f+\varepsilon_f s)]$ for a short-circuited stack, where $E_f$ is the film field, $P$ the polarization without its linear background, $d_f$ and $\varepsilon_f$ the film thickness and background relative permittivity, and $s$ the dead-layer thickness divided by its relative permittivity. It solves Poisson's equation by finite volumes and asserts agreement with the derived fields, electrode displacement and field energy. Further assertions cover applied voltage, interface charge, graded and divided dead layers, linear electrode screening, lateral modulation and the limit of a very thick dead layer. The free-electron density of states and the closed WKB exponent are also compared with numerical derivatives and quadrature. For rough hafnium zirconium oxide values, the output gives a film field of −0.68 MV/cm and a dead-layer field of 6.8 MV/cm. A crude Thomas–Fermi estimate of electrode screening changes the film field to −2.4 MV/cm at fixed polarization, so the ideal-electrode value is not a complete device prediction. The barrier, effective mass, attempt time, coercive field and breakdown field are rough inputs, not computed material properties.

## Verification by program

```python
"""Depolarizing field in a short-circuited ferroelectric / dead-layer stack.

Result under test:  E_f = -P s / (eps0 (d_f + eps_f s)),  s = d_d / eps_d
  P      polarization without the linear background response
  d_f, eps_f   thickness and background relative permittivity of the film
  d_d, eps_d   thickness and relative permittivity of the dead layer
  E_f, E_d     fields, positive from the film towards the dead layer
The formula is compared with a finite-volume solution of Poisson's equation.
Internal units: nm and V; p = P/eps0 is in V/nm. 1 V/nm = 10 MV/cm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

MV_CM = 10.0                                  # MV/cm in one V/nm
UC_CM2 = const.epsilon_0 * 1e9 * 100.0        # uC/cm2 for D/eps0 = 1 V/nm


def layer(thickness, cells, eps, p=0.0, q2=0.0):
    """Rows: cell width, permittivity, P/eps0, squared decay constant."""
    one = np.ones(cells)
    return np.array([one * thickness / cells, one * eps, one * p, one * q2])


def poisson(layers, v_left=0.0, sheet_node=None, sheet=0.0):
    """Solve div D = charge; the right end is held at zero potential.

    q2 describes linear metallic screening or a lateral modulation.
    Returns cell fields, cell displacements over eps0, and cell widths.
    """
    width, eps, p, q2 = np.concatenate(layers, axis=1)
    g = eps / width
    react = q2 * eps * width / 2
    rhs = p[:-1] - p[1:]
    rhs[0] += g[0] * v_left
    if sheet_node is not None:
        rhs[sheet_node - 1] += sheet
    bands = np.zeros((3, len(rhs)))
    bands[0, 1:] = -g[1:-1]
    bands[1] = g[1:] + g[:-1] + react[1:] + react[:-1]
    bands[2, :-1] = -g[1:-1]
    inner = solve_banded((1, 1), bands, rhs)
    phi = np.concatenate(([v_left], inner, [0.0]))
    field = -np.diff(phi) / width
    return field, eps * field + p, width


def film_field(p, s, d_f, eps_f, voltage=0.0, sigma=0.0):
    """Derived film field in V/nm; sigma is interface charge over eps0.

    With nonzero sigma, all of s must lie on the charged side of the film.
    """
    return (voltage - (p + sigma) * s) / (d_f + eps_f * s)


def close(a, b, rtol):
    return np.allclose(a, b, rtol=rtol, atol=1e-10)


# Rough typical values for a Hf0.5Zr0.5O2 capacitor with TiN electrodes
P_uc = 20.0
d_f, eps_f = 10.0, 30.0
d_d, eps_d = 1.0, 30.0
E_coercive, E_breakdown = 1.0, 5.0            # MV/cm, rough
p = P_uc / UC_CM2
s = d_d / eps_d
nf, nd = 1000, 100
E_f = film_field(p, s, d_f, eps_f)
E_d = p * d_f / (eps_d * (d_f + eps_f * s))
D = p * d_f / (d_f + eps_f * s)
cap_ratio = (eps_d / d_d) / (eps_f / d_f)

# Fields and electrode charge from Poisson's equation, unequal permittivities too
for test_eps_d in (eps_d, 8.0):
    ts = d_d / test_eps_d
    field, disp, width = poisson([layer(d_f, nf, eps_f, p),
                                  layer(d_d, nd, test_eps_d)])
    assert close(field[:nf], film_field(p, ts, d_f, eps_f), 1e-6)
    assert close(field[nf:], p * d_f / (test_eps_d * (d_f + eps_f * ts)), 1e-6)
    assert close(disp, p * d_f / (d_f + eps_f * ts), 1e-6)
    ratio = test_eps_d * d_f / (eps_f * d_d)
    assert close(field[:nf], -p / eps_f / (1 + ratio), 1e-6)


# Stored field energy over eps0 and its derivative with respect to P
def field_energy(pol):
    f, _, w = poisson([layer(d_f, nf, eps_f, pol), layer(d_d, nd, eps_d)])
    eps = np.r_[np.full(nf, eps_f), np.full(nd, eps_d)]
    return 0.5 * np.sum(eps * f**2 * w)


W = field_energy(p)
step = 0.01 * p
slope = (field_energy(p + step) - field_energy(p - step)) / (2 * step)
assert close(W, -0.5 * p * E_f * d_f, 1e-6)
assert close(-slope / d_f, E_f, 1e-5)

# Applied voltage and interface charge, including both ways to null the field
V_null = p * s
for volt, sigma in ((0.4, -0.3 * p), (V_null, 0.0), (0.0, -p)):
    field, _, _ = poisson([layer(d_f, nf, eps_f, p), layer(d_d, nd, eps_d)],
                          volt, nf, sigma)
    expected = film_field(p, s, d_f, eps_f, volt, sigma)
    assert np.allclose(field[:nf], expected, rtol=1e-6, atol=1e-7)
    if (volt, sigma) != (0.4, -0.3 * p):
        assert np.max(np.abs(field[:nf])) < 1e-7

# A graded layer below the film and a uniform one above it
x_mid = (np.arange(400) + 0.5) / 400
graded = layer(1.0, 400, 10.0 + 40.0 * x_mid)
s_total = quad(lambda x: 1 / (10.0 + 40.0 * x), 0, 1)[0] + 0.5 / 8.0
field, _, _ = poisson([graded, layer(d_f, nf, eps_f, p), layer(0.5, 50, 8.0)])
assert close(field[400:400 + nf], film_field(p, s_total, d_f, eps_f), 1e-4)

# Very thick dead layer: the film field tends to the unscreened value
field, _, _ = poisson([layer(d_f, 100, eps_f, p), layer(1e6, 1000, eps_d)])
assert close(field[:100], -p / eps_f, 1e-4)

# Electrode screening: free-electron Thomas-Fermi length, bound permittivity 1
n_metal = 5e28                                # 1/m3, rough for TiN


def density(energy):
    k_fermi = np.sqrt(2 * const.m_e * energy) / const.hbar
    return k_fermi**3 / (3 * np.pi**2)


E_fermi = const.hbar**2 * (3 * np.pi**2 * n_metal)**(2 / 3) / (2 * const.m_e)
dos = 3 * n_metal / (2 * E_fermi)
dE = 1e-4 * E_fermi
dos_numeric = (density(E_fermi + dE) - density(E_fermi - dE)) / (2 * dE)
assert abs(dos_numeric / dos - 1) < 1e-6
lam = np.sqrt(const.epsilon_0 / (const.e**2 * dos)) * 1e9
s_metal = 2 * lam
E_metal = film_field(p, s + s_metal, d_f, eps_f)
metal = layer(15 * lam, 600, 1.0, 0.0, 1 / lam**2)
field, _, _ = poisson([metal, layer(d_f, nf, eps_f, p),
                       layer(d_d, nd, eps_d), metal])
assert close(field[600:600 + nf], E_metal, 3e-4)

# Lateral sinusoidal modulation of P, isotropic background permittivity
half_period = 10.0


def modulated_field(k):
    stiffness = k * (eps_f / np.tanh(k * d_f) + eps_d / np.tanh(k * d_d))
    return -p / stiffness / d_f


k = np.pi / half_period
E_mod = modulated_field(k)
field, _, width = poisson([layer(d_f, nf, eps_f, p, k**2),
                           layer(d_d, nd, eps_d, 0.0, k**2)])
assert close(np.sum(field[:nf] * width[:nf]) / d_f, E_mod, 1e-4)
assert close(modulated_field(1e-5), E_f, 1e-6)

# Tunnelling through the tilted dead-layer barrier
barrier, mass_ratio, attempt_ps = 2.0, 0.2, 0.1    # eV, m_e, ps: rough
V_d = E_d * d_d
root = np.sqrt(2 * mass_ratio * const.m_e * const.e) / const.hbar * 1e-9
exponent = 2 * quad(lambda x: root * np.sqrt(barrier - E_d * x), 0, d_d)[0]
closed = 4 * root / (3 * E_d) * (barrier**1.5 - (barrier - V_d)**1.5)
assert V_d < barrier and abs(exponent / closed - 1) < 1e-8
fill_ps = attempt_ps * np.exp(exponent)
sheet_density = P_uc * 1e-6 / const.e

print("INPUTS (rough typical values)")
print(f"polarization P = {P_uc:.1f} uC/cm2")
print(f"film thickness d_f = {d_f:.1f} nm")
print(f"film background permittivity eps_f = {eps_f:.1f} (relative)")
print(f"dead-layer thickness d_d = {d_d:.1f} nm")
print(f"dead-layer permittivity eps_d = {eps_d:.1f} (relative)")
print(f"coercive field, rough = {E_coercive:.1f} MV/cm")
print("MAIN RESULTS")
print(f"s = d_d/eps_d = {s:.4f} nm")
print(f"d_f + eps_f s = {d_f + eps_f * s:.2f} nm")
print(f"P/eps0 = {p * MV_CM:.1f} MV/cm")
print(f"capacitance ratio C_d/C_f = {cap_ratio:.2f}")
print(f"film field E_f = {E_f * MV_CM:.3f} MV/cm")
print(f"film field E_f = {E_f:.4f} V/nm")
print(f"|E_f| / coercive field = {-E_f * MV_CM / E_coercive:.2f}")
print(f"dead-layer field E_d = {E_d * MV_CM:.2f} MV/cm")
print(f"film voltage E_f d_f = {E_f * d_f:.3f} V")
print(f"dead-layer voltage E_d d_d = {V_d:.3f} V")
print(f"electrode charge magnitude = {D * UC_CM2:.2f} uC/cm2")
print(f"screened fraction D/P = {D / p:.3f}")
print(f"unscreened limit -P/(eps0 eps_f) = {-p / eps_f * MV_CM:.2f} MV/cm")
print(f"thin-dead-layer estimate = {-p * s / d_f * MV_CM:.3f} MV/cm")
print(f"bias that nulls E_f at fixed P = {V_null:.3f} V")
print(f"field energy per area = {W * const.epsilon_0 * 1e9 * 1e3:.2f} mJ/m2")
for thickness in (5.0, 10.0, 20.0):
    value = film_field(p, s, thickness, eps_f) * MV_CM
    print(f"E_f for d_f = {thickness:.0f} nm: {value:.3f} MV/cm")
print("NEGLECTED EFFECTS")
print(f"dead-layer breakdown field, rough = {E_breakdown:.1f} MV/cm")
print(f"E_d / breakdown field = {E_d * MV_CM / E_breakdown:.2f}")
print(f"tunnel barrier, rough = {barrier:.1f} eV")
print(f"tunnelling mass, rough = {mass_ratio:.1f} m_e")
print(f"attempt time, assumed = {attempt_ps:.1f} ps")
print(f"WKB exponent = {exponent:.2f}")
print(f"trap filling time, rough = {fill_ps:.0f} ps")
print(f"sheet density P/e = {sheet_density:.2e} 1/cm2")
print(f"TiN electron density, rough = {n_metal * 1e-6:.1e} 1/cm3")
print(f"Thomas-Fermi length = {lam:.4f} nm")
print(f"electrode addition to s = {s_metal:.4f} nm")
print(f"electrode addition / dead-layer s = {s_metal / s:.2f}")
print(f"E_f with electrode screening = {E_metal * MV_CM:.2f} MV/cm")
print(f"modulation half period = {half_period:.1f} nm")
print(f"mean film field at crest = {E_mod * MV_CM:.3f} MV/cm")
print(f"modulated / uniform field, thickness mean = {E_mod / E_f:.3f}")
print("all tests passed")
```

It prints:

```
INPUTS (rough typical values)
polarization P = 20.0 uC/cm2
film thickness d_f = 10.0 nm
film background permittivity eps_f = 30.0 (relative)
dead-layer thickness d_d = 1.0 nm
dead-layer permittivity eps_d = 30.0 (relative)
coercive field, rough = 1.0 MV/cm
MAIN RESULTS
s = d_d/eps_d = 0.0333 nm
d_f + eps_f s = 11.00 nm
P/eps0 = 225.9 MV/cm
capacitance ratio C_d/C_f = 10.00
film field E_f = -0.684 MV/cm
film field E_f = -0.0684 V/nm
|E_f| / coercive field = 0.68
dead-layer field E_d = 6.84 MV/cm
film voltage E_f d_f = -0.684 V
dead-layer voltage E_d d_d = 0.684 V
electrode charge magnitude = 18.18 uC/cm2
screened fraction D/P = 0.909
unscreened limit -P/(eps0 eps_f) = -7.53 MV/cm
thin-dead-layer estimate = -0.753 MV/cm
bias that nulls E_f at fixed P = 0.753 V
field energy per area = 68.45 mJ/m2
E_f for d_f = 5 nm: -1.255 MV/cm
E_f for d_f = 10 nm: -0.684 MV/cm
E_f for d_f = 20 nm: -0.359 MV/cm
NEGLECTED EFFECTS
dead-layer breakdown field, rough = 5.0 MV/cm
E_d / breakdown field = 1.37
tunnel barrier, rough = 2.0 eV
tunnelling mass, rough = 0.2 m_e
attempt time, assumed = 0.1 ps
WKB exponent = 5.89
trap filling time, rough = 36 ps
sheet density P/e = 1.25e+14 1/cm2
TiN electron density, rough = 5.0e+22 1/cm3
Thomas-Fermi length = 0.0604 nm
electrode addition to s = 0.1208 nm
electrode addition / dead-layer s = 3.62
E_f with electrode screening = -2.38 MV/cm
modulation half period = 10.0 nm
mean film field at crest = -0.559 MV/cm
modulated / uniform field, thickness mean = 0.816
all tests passed
```
